\section*{Equilibrium pressure of a polymorphic transition from ambient data}

A solid of fixed composition can exist in two crystal structures. Let $\alpha$ be the phase that is stable at a reference pressure $P_0$, and let $\beta$ be a denser phase. The pressure at which $\beta$ becomes stable follows from quantities known at $P_0$: the enthalpies, entropies, molar volumes and compressibilities of the two phases. The derivation below gives this pressure, its change with temperature and its sensitivity to the data. It ends with a calculation for quartz and coesite, two forms of SiO$_2$.

\section*{1. Premises and conventions}

All extensive quantities refer to one mole of formula units. The symbol $\Delta$ means the value for $\beta$ minus the value for $\alpha$, so that $\Delta G=G_\beta-G_\alpha$. The excess pressure is $p=P-P_0$. The premises are:

\begin{enumerate}
\item Both phases have the same fixed composition, and the stress is a hydrostatic pressure $P$.
\item Interface energy is left out, so the Gibbs energy of a mixture of the phases is the sum of the bulk contributions.
\item At fixed temperature each volume falls linearly with pressure:
\begin{equation}
V_i(T,P)=V_{i0}\,(1-\kappa_i p),\qquad i=\alpha,\beta .
\label{vol}
\end{equation}
Here $V_{i0}$ is the molar volume at $P_0$. Differentiation shows that $\kappa_i=-(1/V_{i0})(\partial V_i/\partial P)_T$, which is the isothermal compressibility at $P_0$. The law is used where $\kappa_i p<1$, so that both volumes are positive.
\item At $P_0$ phase $\alpha$ is stable and $\beta$ is denser: $\Delta G(T,P_0)>0$ and $\Delta V_0<0$.
\end{enumerate}

Three abbreviations keep the signs visible:
\begin{equation}
g=\Delta G(T,P_0),\qquad v=-\Delta V_0=V_{\alpha0}-V_{\beta0},\qquad
K=-\Delta(V_0\kappa)=V_{\alpha0}\kappa_\alpha-V_{\beta0}\kappa_\beta .
\label{abbr}
\end{equation}
By premise 4, $g$ and $v$ are positive. The quantity $K$ may have either sign. It is positive when the volume of $\alpha$ shrinks faster with pressure than the volume of $\beta$.

\section*{2. The condition for coexistence}

Take $n$ moles in total, of which $n_\beta$ are in phase $\beta$. By premise 2 the Gibbs energy of the sample is
\begin{equation}
G_{\mathrm{tot}}=(n-n_\beta)G_\alpha+n_\beta G_\beta
=nG_\alpha+n_\beta\,\Delta G .
\end{equation}
At fixed $T$ and $P$ a closed system reaches equilibrium at the minimum of $G_{\mathrm{tot}}$. The expression is linear in $n_\beta$ with slope $\Delta G$. If $\Delta G>0$, the minimum lies at $n_\beta=0$ and the sample is all $\alpha$. If $\Delta G<0$, it lies at $n_\beta=n$ and the sample is all $\beta$. Both phases can be present at equilibrium if and only if
\begin{equation}
\Delta G(T,P)=0 .
\label{coex}
\end{equation}

\section*{3. From the reference pressure to high pressure}

For each phase $dG_i=-S_i\,dT+V_i\,dP$. At constant temperature the first term vanishes. Subtracting the relation for $\alpha$ from that for $\beta$ and integrating from $P_0$ to $P$ gives
\begin{equation}
\Delta G(T,P)=\Delta G(T,P_0)+\int_{P_0}^{P}\Delta V(T,P')\,dP' .
\label{integral}
\end{equation}
The volume law (\ref{vol}) and the abbreviations (\ref{abbr}) turn the integrand into
\begin{equation}
\Delta V=\Delta V_0-\Delta(V_0\kappa)\,p=-v+Kp .
\label{dv}
\end{equation}
Integrating this from zero to $p$ gives $-vp+Kp^2/2$. Hence
\begin{equation}
\Delta G(T,P)=g-vp+\frac{K}{2}\,p^2 ,
\label{gp}
\end{equation}
and the coexistence condition (\ref{coex}) becomes, in the original quantities,
\begin{equation}
\Delta G(T,P_0)+\Delta V_0\,p-\frac12\,\Delta(V_0\kappa)\,p^2=0 .
\label{quad}
\end{equation}
The linear term is the contribution of the volume difference at $P_0$. The quadratic term accounts for the change of that difference under compression.

\section*{4. Solving for the pressure}

For $K\neq0$ the two roots of the quadratic are
\begin{equation}
p_\pm=\frac{v\pm s}{K},\qquad s=\sqrt{v^2-2Kg} .
\label{roots}
\end{equation}
Multiply the numerator and denominator of $p_-$ by $v+s$. Since $(v-s)(v+s)=v^2-s^2=2Kg$, the factor $K$ cancels:
\begin{equation}
p_{\mathrm{eq}}=\frac{2g}{v+\sqrt{v^2-2Kg}},\qquad P_{\mathrm{eq}}=P_0+p_{\mathrm{eq}} .
\label{peq}
\end{equation}
Three cases show that this is the required root.

\textbf{Case $K>0$.} A transition requires $2Kg<v^2$. If $2Kg>v^2$, there is no real root, and $\Delta G$ stays positive. If $2Kg=v^2$, $\Delta G$ touches zero without changing sign. For $2Kg<v^2$ both roots are positive, and the smaller one, $p_-=p_{\mathrm{eq}}$, is reached first as the pressure rises. Inserting $p_\pm$ into (\ref{dv}) gives $\Delta V=\pm s$. At $p_-$ phase $\beta$ is therefore still the denser one, and $\Delta G$ passes from positive to negative. At $p_+$ the order of the volumes is reversed. The result is used at pressures below $v/K$, where $\beta$ is denser, and this range contains $p_-$ but not $p_+$.

\textbf{Case $K<0$.} Now $s>v$, so $p_+$ is negative and $p_{\mathrm{eq}}$ is the one positive root.

\textbf{Case $K=0$.} The quadratic term is absent, and (\ref{quad}) gives $p=g/v$. Formula (\ref{peq}) gives the same value, because then $s=v$.

The linear estimate that leaves out the quadratic term is
\begin{equation}
p_{\mathrm{lin}}=\frac{g}{v}=\frac{\Delta G(T,P_0)}{-\Delta V_0} .
\label{lin}
\end{equation}
Dividing (\ref{peq}) by it gives
\begin{equation}
\frac{p_{\mathrm{eq}}}{p_{\mathrm{lin}}}=\frac{2}{1+\sqrt{1-y}},\qquad y=\frac{2Kg}{v^2} .
\label{ratio}
\end{equation}
For $0<y<1$ the square root lies between 0 and 1, so the ratio lies between 1 and 2. A more compressible $\alpha$ phase, in the sense $K>0$, thus raises the transition pressure above the linear estimate, by less than a factor of two. To first order in $K$,
\begin{equation}
p_{\mathrm{eq}}\simeq\frac{g}{v}\left(1+\frac{Kg}{2v^2}\right) .
\end{equation}

\section*{5. Temperature and the transition line}

The value of $g$ at temperature $T$ follows from data at a reference temperature $T_r$. Let $\Delta H_r$ and $\Delta S_r$ be the enthalpy and entropy differences at $T_r$ and $P_0$. Assume that the heat capacity difference $\Delta C_P$ at $P_0$ is constant between $T_r$ and $T$, and that neither phase has another transition in that interval. Since $(\partial H/\partial T)_P=C_P$ and $(\partial S/\partial T)_P=C_P/T$,
\begin{equation}
\Delta H(T)=\Delta H_r+\Delta C_P(T-T_r),\qquad
\Delta S(T)=\Delta S_r+\Delta C_P\ln\frac{T}{T_r} .
\end{equation}
With $\Delta G=\Delta H-T\Delta S$ this gives
\begin{equation}
g(T)=\Delta H_r-T\Delta S_r+\Delta C_P\left(T-T_r-T\ln\frac{T}{T_r}\right) .
\label{gt}
\end{equation}

If $\Delta C_P=0$ and $K=0$, and if $\Delta V_0$ does not depend on temperature, equations (\ref{lin}) and (\ref{gt}) give a straight line in the $P$--$T$ plane:
\begin{equation}
P_{\mathrm{eq}}=P_0+\frac{\Delta H_r-T\Delta S_r}{-\Delta V_0} .
\label{line}
\end{equation}
Its slope is $\Delta S_r/\Delta V_0$. With $\Delta V_0<0$, the line rises with temperature when $\Delta S_r<0$, that is, when the dense phase has the lower entropy.

For $K\neq0$ the slope follows from the condition $\Delta G(T,P_{\mathrm{eq}}(T))=0$. Its total derivative along the line is zero:
\begin{equation}
-\Delta S+\Delta V\,\frac{dP_{\mathrm{eq}}}{dT}=0
\quad\Longrightarrow\quad
\frac{dP_{\mathrm{eq}}}{dT}=\frac{\Delta S}{\Delta V} .
\label{clap}
\end{equation}
This is the Clapeyron equation. Both differences are taken at the transition pressure, not at $P_0$. Equation (\ref{dv}) and the root (\ref{peq}) give $\Delta V=-s$ there. For the entropy, assume that $V_{i0}$ and $\kappa_i$ do not depend on temperature. The Maxwell relation $(\partial S/\partial P)_T=-(\partial V/\partial T)_P$ then makes the entropy of each phase independent of pressure. The entropy difference at the transition equals its value at $P_0$, and
\begin{equation}
\frac{dP_{\mathrm{eq}}}{dT}=\frac{-\Delta S(T,P_0)}{\sqrt{v^2-2Kg}} .
\label{slope}
\end{equation}
Direct differentiation of (\ref{peq}) gives the same result, since $dp_{\mathrm{eq}}/dg=1/s$ and $dg/dT=-\Delta S(T,P_0)$.

\section*{6. Sensitivity to the input data}

Small changes $\delta g$, $\delta v$ and $\delta K$ shift the root by $\delta p$. Because (\ref{gp}) must remain zero, its first-order change vanishes:
\begin{equation}
\delta g-p_{\mathrm{eq}}\,\delta v+\frac{p_{\mathrm{eq}}^2}{2}\,\delta K-(v-Kp_{\mathrm{eq}})\,\delta p=0 .
\end{equation}
The bracket equals $s$, so
\begin{equation}
\delta p=\frac{1}{s}\left(\delta g-p_{\mathrm{eq}}\,\delta v+\frac{p_{\mathrm{eq}}^2}{2}\,\delta K\right) .
\label{sens}
\end{equation}
The common factor $1/s$ is the inverse of the volume difference that remains at the transition. At a given $p_{\mathrm{eq}}$, the smaller that difference, the more strongly a given error in the data moves the pressure.

\section*{7. Compressibility from elastic constants}

When the elastic constants of a crystal are known, its compressibility can be calculated. Take a trigonal crystal with axis 3 along $c$ and axis 1 along a twofold axis perpendicular to $c$. Use Voigt notation with engineering shear strains, and count tensile stress as positive. The elastic constants relate small increments of stress and strain about the state at $P_0$:
\begin{equation}
\begin{array}{l}
\sigma_1=C_{11}e_1+C_{12}e_2+C_{13}e_3+C_{14}e_4,\\
\sigma_2=C_{12}e_1+C_{11}e_2+C_{13}e_3-C_{14}e_4,\\
\sigma_3=C_{13}(e_1+e_2)+C_{33}e_3,\\
\sigma_4=C_{14}(e_1-e_2)+C_{44}e_4 .
\end{array}
\end{equation}
The stresses $\sigma_5$ and $\sigma_6$ depend on $e_5$ and $e_6$ alone. A small excess pressure $p$ means $\sigma_1=\sigma_2=\sigma_3=-p$ and zero shear stress. The choice $e_1=e_2$, $e_4=e_5=e_6=0$ makes all shear stresses vanish, whatever the value of $C_{14}$. Two equations remain:
\begin{equation}
(C_{11}+C_{12})e_1+C_{13}e_3=-p,\qquad 2C_{13}e_1+C_{33}e_3=-p .
\end{equation}
For a mechanically stable crystal the stiffness matrix is positive definite, so this solution is unique. With $D=(C_{11}+C_{12})C_{33}-2C_{13}^2$, elimination gives
\begin{equation}
e_1=-p\,\frac{C_{33}-C_{13}}{D},\qquad
e_3=-p\,\frac{C_{11}+C_{12}-2C_{13}}{D} .
\end{equation}
To first order the relative volume change is $2e_1+e_3$. Since it equals $-\kappa p$,
\begin{equation}
\kappa=\frac{C_{11}+C_{12}+2C_{33}-4C_{13}}{(C_{11}+C_{12})C_{33}-2C_{13}^2} .
\label{kappa}
\end{equation}
Isothermal elastic constants give the isothermal compressibility required in (\ref{vol}).

\section*{8. Illustration: quartz and coesite}

Let $\alpha$ be quartz and $\beta$ a model of coesite, at $T=T_r=298$ K and $P_0=100$ kPa. The quartz data are compiled values. The lattice constants are $a=4.9137$ \AA{} and $c=5.4047$ \AA{} (Sutter 2016). The elastic constants are $C_{11}=86.79$, $C_{12}=6.986$, $C_{13}=11.75$ and $C_{33}=105.49$ GPa (Xie 2023). They are assumed to be isothermal and, like the lattice constants, to hold at $P_0$.

The model needs five further inputs, all assumed:
\begin{itemize}
\item number of formula units in the hexagonal quartz cell: $Z=3$;
\item molar volume of the coesite model: $V_{\beta0}=20.6$ cm$^3$/mol;
\item its bulk modulus: $1/\kappa_\beta=100$ GPa;
\item enthalpy difference: $\Delta H_r=3$ kJ/mol;
\item entropy difference: $\Delta S_r=-2$ J/(mol K).
\end{itemize}
The transition pressure below is therefore a result of this model.

\textbf{Step 1: volumes.} The base of the hexagonal cell is a rhombus with sides $a$ and an angle of $2\pi/3$, so its area is $\sqrt3\,a^2/2$. With the Avogadro constant $N_A$,
\begin{equation}
V_{\alpha0}=\frac{\sqrt3}{2}\,\frac{a^2c\,N_A}{Z}=22.69\ \mathrm{cm^3/mol},
\qquad v=2.09\ \mathrm{cm^3/mol} .
\end{equation}

\textbf{Step 2: compressibilities.} Equation (\ref{kappa}) gives $\kappa_\alpha=0.0268$ GPa$^{-1}$, which corresponds to a bulk modulus of 37.3 GPa. Then
\begin{equation}
K=V_{\alpha0}\kappa_\alpha-V_{\beta0}\kappa_\beta=0.402\ \mathrm{cm^3/(mol\,GPa)} .
\end{equation}

\textbf{Step 3: Gibbs energy at the reference pressure.} At $T=T_r$ the heat capacity term in (\ref{gt}) is zero, and
\begin{equation}
g=\Delta H_r-T\Delta S_r=3.60\ \mathrm{kJ/mol} .
\end{equation}

\textbf{Step 4: pressure.} One kJ equals one GPa\,cm$^3$, so $g/v$ comes out directly in GPa. The linear estimate is $p_{\mathrm{lin}}=1.72$ GPa. The parameter in (\ref{ratio}) is $y=0.665$, which is below 1, so a transition exists. Equation (\ref{peq}) gives
\begin{equation}
P_{\mathrm{eq}}=2.18\ \mathrm{GPa} .
\end{equation}
Compression raises the excess pressure by a factor of 1.27 over the linear estimate, because the volume difference shrinks from 2.09 cm$^3$/mol at $P_0$ to $s=1.21$ cm$^3$/mol at the transition.

\textbf{Step 5: slope and sensitivity.} With temperature-independent $V_{i0}$ and $\kappa_i$, equation (\ref{slope}) gives a slope of 1.66 MPa/K at 298 K. The straight line (\ref{line}) would have a slope of 0.959 MPa/K. By (\ref{sens}), an assumed increase of $\Delta H_r$ by 0.1 kJ/mol raises the pressure by 0.083 GPa to first order. An assumed increase of $V_{\beta0}$ by 0.1 cm$^3$/mol, at fixed $K$, raises it by 0.18 GPa to first order.